# Ideal non-punch-through on-resistance of a 1200 V 4H-SiC drift layer

## Problem

A vertical power device in n-type 4H-SiC must block \(V=1200\) V. The voltage is carried by a uniformly doped drift layer next to a plane, one-sided junction. The layer is of the non-punch-through kind: at breakdown, the depletion region just reaches its far end. The data are

- relative permittivity \(\varepsilon_r=9.7\),
- electron mobility \(\mu=900\ \mathrm{cm^2/(V\,s)}\),
- critical field \(E_c=2.5\) MV/cm.

**(a)** Find the thickness \(W\) and the donor density \(N\) of the layer.

**(b)** Derive its specific on-resistance \(R\), that is, resistance times area, and evaluate it.

**(c)** The usual derivation gives the depletion region a sharp edge. Estimate the error this causes.

**(d)** How does \(R\) respond to a change of \(V\) or of \(E_c\)?

**(e)** Is this the lowest resistance that a uniformly doped layer can have for the same \(V\), \(\mu\) and \(E_c\)?

**(f)** Find the voltage drop and the field in the layer when it conducts 200 A/cm², and judge whether a constant mobility is reasonable.

## Solution

### Model and units

Lengths are in centimetres and fields in V/cm, so that resistance times area comes out in Ω cm². The permittivity must then be in F/cm:

\[
\varepsilon=\varepsilon_r\varepsilon_0=8.589\times10^{-13}\ \mathrm{F/cm}.
\]

The symbol \(V\) stands for the whole potential drop across the depletion region. This neglects the built-in potential, about 3 V for a p-n junction in 4H-SiC, which would change the resistance found below by about 0.5%. Breakdown is taken to occur when the largest field in the layer reaches the fixed value \(E_c\). The given permittivity and mobility are assumed to apply along the current direction; in 4H-SiC both depend on direction. A vertical device conducts along the \(c\) axis, where the permittivity is about 10.0 to 10.3 and the mobility about 1.2 times its in-plane value. With typical values for that direction the resistance comes out roughly 15% lower than with the data given here.

### (a) Thickness and doping

Let \(x\) be the distance from the junction into the drift layer, and \(E(x)\) the magnitude of the field. In the depleted layer the electrons are gone and the charge density is that of the ionized donors, \(qN\), with \(q\) the elementary charge. Gauss's law gives the magnitude of the slope as \(qN/\varepsilon\). The field is largest at the junction and falls from there, because each slice of donor charge terminates part of it:

\[
E(x)=E_c-\frac{qN}{\varepsilon}x .
\]

The non-punch-through condition is \(E(W)=0\), so

\[
E_c=\frac{qNW}{\varepsilon}. \tag{1}
\]

The voltage is the area under the field profile, here a triangle of height \(E_c\) and base \(W\):

\[
V=\int_0^W E\,dx=E_cW-\frac{qN}{2\varepsilon}W^2=E_cW-\frac{E_cW}{2}=\frac{E_cW}{2}. \tag{2}
\]

The third form uses (1) to replace \(qNW/\varepsilon\) by \(E_c\). Solving (2) for the thickness gives

\[
W=\frac{2V}{E_c}=\frac{2\times1200\ \mathrm{V}}{2.5\times10^{6}\ \mathrm{V/cm}}
=9.6\times10^{-4}\ \mathrm{cm}=9.6\ \mathrm{\mu m}.
\]

Putting this thickness into (1) gives the doping:

\[
N=\frac{\varepsilon E_c}{qW}=\frac{\varepsilon E_c^2}{2qV}
=\frac{8.589\times10^{-13}\times(2.5\times10^{6})^2}{2\times1.602\times10^{-19}\times1200}\ \mathrm{cm^{-3}}
\approx1.40\times10^{16}\ \mathrm{cm^{-3}}.
\]

A higher blocking voltage thus needs a layer that is both thicker and more lightly doped. Both changes raise the resistance.

### (b) Specific on-resistance

In the on state the layer is neutral. If all donors are ionized and no holes are injected, as in a unipolar device, the electron density equals \(N\) and the conductivity is \(q\mu N\). For current flowing straight through a layer of area \(A\), the resistance is \(W/(q\mu NA)\). Multiplying by \(A\) gives

\[
R=\frac{W}{q\mu N}.
\]

Now insert the two results of part (a):

\[
R=\frac{1}{q\mu}\,\frac{2V}{E_c}\,\frac{2qV}{\varepsilon E_c^2}
=\frac{4V^2}{\varepsilon\mu E_c^3}. \tag{3}
\]

The elementary charge cancels. One factor \(1/E_c\) comes from the thickness and two come from the doping.

The numerator is \(4\times(1200\ \mathrm V)^2=5.76\times10^{6}\ \mathrm{V^2}\). The units of the denominator follow from \(\mathrm{F=A\,s/V}\):

\[
\frac{\mathrm F}{\mathrm{cm}}\cdot\frac{\mathrm{cm^2}}{\mathrm{V\,s}}\cdot\frac{\mathrm{V^3}}{\mathrm{cm^3}}
=\frac{\mathrm{A\,V}}{\mathrm{cm^2}}=\frac{\mathrm{V^2}}{\Omega\,\mathrm{cm^2}} .
\]

Its value is

\[
\varepsilon\mu E_c^3=8.589\times10^{-13}\times900\times(2.5\times10^{6})^3
=1.208\times10^{10}\ \frac{\mathrm{V^2}}{\Omega\,\mathrm{cm^2}} .
\]

Therefore

\[
R=\frac{5.76\times10^{6}}{1.208\times10^{10}}\ \Omega\,\mathrm{cm^2}
=4.77\times10^{-4}\ \Omega\,\mathrm{cm^2}\approx0.48\ \mathrm{m\Omega\,cm^2},
\]

or \(4.8\times10^{-8}\ \Omega\,\mathrm{m^2}\).

This is the resistance of the drift layer alone. The channel, substrate and contacts of a device add to it. If only a fraction \(f\) of the donors is ionized in the on state, the electron density is \(fN\) and \(R\) grows by \(1/f\). For nitrogen donors at this doping and room temperature \(f\) is roughly 0.92 to 0.97, depending on the donor energies used, so the effect is several percent. The blocking calculation keeps the full \(N\) provided that the donors in the depletion region have given up their electrons.

### (c) The blurred depletion edge

Electrons do not vanish abruptly at the edge of the depletion region. Let \(\psi\) be the potential relative to the neutral bulk, negative towards the junction. With negligible reverse current, the electrons stay in Boltzmann equilibrium with the bulk, so their density is \(Ne^{\psi/V_T}\), where \(V_T=k_BT/q\) is about 26 mV at 300 K. Poisson's equation reads

\[
\frac{d^2\psi}{dx^2}=-\frac{qN}{\varepsilon}\left(1-e^{\psi/V_T}\right).
\]

Define \(u=-\psi/V_T\), and measure length in units of the Debye length \(L_D=\sqrt{\varepsilon V_T/(qN)}\), using \(s\) for the scaled distance from the bulk towards the junction. Reversing the direction of the axis does not affect a second derivative, so

\[
u''=1-e^{-u}. \tag{4}
\]

Multiply by \(u'\) and integrate from the bulk, where \(u=u'=0\):

\[
\tfrac12u'^2=u-1+e^{-u}.
\]

At the junction \(u=V/V_T\), which is so large that \(e^{-u}\) can be dropped. The field there is \(E_c=V_Tu'/L_D\). Hence

\[
E_c^2=\frac{2V_T^2}{L_D^2}\left(\frac{V}{V_T}-1\right)=\frac{2qN}{\varepsilon}\,(V-V_T),
\]

where the last step uses \(V_T/L_D^2=qN/\varepsilon\). The sharp-edge result has \(V\) in place of \(V-V_T\). The relative error in the doping is therefore about \(V_T/V\approx2\times10^{-5}\), which is negligible.

The thickness needs a convention, because a blurred edge has no unique position. Take the point where the electron density is \(N/2\), that is, \(u=\ln2\). Integrating (4) from this edge to the junction gives

\[
u'_{\rm junction}-u'_{\rm edge}=\Delta s-\int_{\rm edge}^{\rm junction}e^{-u}\,ds,
\]

with \(\Delta s\) the scaled thickness. Since \(u'_{\rm junction}=E_cL_D/V_T=\varepsilon E_c/(qNL_D)\), which is the sharp-edge thickness in Debye lengths, the correction is

\[
\int_{\rm edge}^{\rm junction}e^{-u}\,ds-u'_{\rm edge}.
\]

The integral converges within a few Debye lengths of the edge, so the correction is a fixed number times \(L_D\). For the edge at \(N/2\) the two terms nearly cancel and the number is about \(-0.16\).

Here \(L_D=0.0315\ \mathrm{\mu m}\), or 0.3% of \(W\). Numerical integration of (4), with the doping adjusted until the layer blocks 1200 V at peak field \(E_c\), gives a thickness of 9.595 μm instead of 9.600 μm, and \(R=0.4766\) instead of \(0.4769\ \mathrm{m\Omega\,cm^2}\). With this convention the sharp edge costs less than 0.1% in the resistance. The figure depends on where the edge is placed: at an electron density of \(0.9N\) the resistance is 0.6% higher than the sharp-edge value, and at \(0.99N\) it is 1.4% higher. The error is thus a few times \(L_D/W\) at most, still well below the uncertainty that comes with a two-digit critical field.

### (d) Sensitivity to voltage and critical field

At fixed \(\mu\) and \(E_c\), equation (3) gives \(R\propto V^2\): twice the voltage needs twice the thickness and half the doping, hence four times the resistance. The numerical junction of part (c) gives a ratio of 4.0007. The small excess fits the edge correction, which is a smaller fraction of the thicker layer.

At fixed voltage \(R\propto E_c^{-3}\). If the critical field is 10% lower,

\[
\frac{R_{\rm new}}{R}=\frac{1}{0.9^3}=1.37,
\]

so \(R\) rises from 0.48 to about \(0.65\ \mathrm{m\Omega\,cm^2}\). The numerical junction gives the same factor. By comparison, a 10% lower mobility raises \(R\) by 11%. The critical field is the input that deserves the most care.

It is also the least fundamental one. Avalanche breakdown happens when carriers crossing the high-field region create enough new pairs by impact ionization. That depends on the field along the whole path, not on its peak alone. A single number \(E_c\) summarizes this condition for one shape of field profile, and it changes with doping. In a lightly doped layer the field falls slowly, so carriers spend a longer path near the peak, and breakdown comes at a lower peak field. Layers designed for higher voltage are more lightly doped, so their \(E_c\) is lower, and \(R\) then rises faster than \(V^2\). Equation (3) remains usable at each voltage if the \(E_c\) and the \(\mu\) belonging to that design are inserted, since the mobility also depends on doping. Published impact-ionization coefficients put the peak field of a 1200 V layer nearer 2.7 to 2.8 MV/cm, so the given 2.5 MV/cm is on the low side and the resistance found with it on the high side.

### (e) A punch-through layer does better

Make the layer thinner, so that the field is still \(\xi E_c\) at its far end, with \(0\le\xi<1\). A heavily doped region behind the layer terminates the remaining field over a distance neglected here. The profile is now a trapezoid. Its area and its slope give

\[
V=\frac{(1+\xi)E_cW}{2},\qquad \frac{qNW}{\varepsilon}=(1-\xi)E_c .
\]

The first equation yields the thickness, and the second then yields the doping:

\[
W=\frac{2V}{E_c(1+\xi)},\qquad
N=\frac{\varepsilon(1-\xi)E_c}{qW}=\frac{\varepsilon E_c^2}{2qV}\,(1-\xi)(1+\xi).
\]

With \(R=W/(q\mu N)\),

\[
R(\xi)=\frac{4V^2}{\varepsilon\mu E_c^3}\,\frac{1}{g(\xi)},\qquad g(\xi)=(1+\xi)^2(1-\xi).
\]

At \(\xi=0\), \(g=1\) and (3) is recovered. As \(\xi\to1\) the field becomes uniform, the doping goes to zero and \(R\) diverges. The lowest resistance lies where \(g\) is largest:

\[
g'(\xi)=2(1+\xi)(1-\xi)-(1+\xi)^2=(1+\xi)(1-3\xi).
\]

This is positive for \(\xi<1/3\) and negative beyond, so the maximum is at \(\xi=1/3\), with

\[
g\!\left(\tfrac13\right)=\left(\tfrac43\right)^2\tfrac23=\tfrac{32}{27}.
\]

The answer to the question is therefore no. The best punch-through layer has \(27/32\approx0.84\) of the resistance found in (b):

\[
R_{\min}=0.844\times0.4769\ \mathrm{m\Omega\,cm^2}\approx0.40\ \mathrm{m\Omega\,cm^2}.
\]

Its thickness is \(1/(1+\xi)=3/4\) of the earlier one, 7.2 μm, and its doping is \(1-\xi^2=8/9\) of the earlier one, \(1.24\times10^{16}\ \mathrm{cm^{-3}}\). The layer gains more from being thinner than it loses from being more lightly doped. A direct numerical minimization over the doping gives the same optimum.

The gain of 16% holds for equal peak fields. With 8/9 of the doping, the field falls more slowly from its peak, and the path near the peak is longer. By the argument in (d), the peak field that can be allowed is then somewhat lower, which takes back part of the gain.

### (f) The layer in conduction

At a current density \(J=200\ \mathrm{A/cm^2}\), the non-punch-through layer drops

\[
JR=200\ \mathrm{A/cm^2}\times4.769\times10^{-4}\ \Omega\,\mathrm{cm^2}=0.0954\ \mathrm V=95\ \mathrm{mV}.
\]

The field inside it is

\[
\frac{JR}{W}=\frac{0.0954\ \mathrm V}{9.6\times10^{-4}\ \mathrm{cm}}\approx99\ \mathrm{V/cm},
\]

which is about \(4\times10^{-5}\) of the critical field. The drift velocity is \(\mu\times99\ \mathrm{V/cm}\approx9\times10^{4}\) cm/s, roughly two hundred times smaller than the thermal velocity of electrons at room temperature, which is about \(2\times10^7\) cm/s. The current hardly disturbs the thermal motion, so a mobility independent of the field is a reasonable assumption in the on state.

The mobility does depend on temperature. The heat produced in the layer is \(J^2R\approx19\ \mathrm{W/cm^2}\). If the device warms up and the mobility falls, \(R\) grows in proportion to \(1/\mu\), as long as the ionized fraction of the donors stays the same. The value \(0.48\ \mathrm{m\Omega\,cm^2}\) belongs to the temperature at which \(\mu=900\ \mathrm{cm^2/(V\,s)}\) holds.

The values used here, with further digits, are in the numerical output below.

## Computed values

```
INPUTS
blocking voltage                  1200 V
relative permittivity             9.7
mobility                          900 cm^2/(V s)
critical field                    2.50 MV/cm
elementary charge                 1.6022e-19 C
permittivity                      8.5886e-13 F/cm
NON-PUNCH-THROUGH LAYER, FORMULAS
thickness                         9.600 micrometre
doping                            1.3960e+16 cm^-3
numerator 4 V^2                   5.7600e+06 V^2
denominator eps mu Ec^3           1.2078e+10 V^2/(ohm cm^2)
specific on-resistance            0.4769 milliohm cm^2
same, converted                   4.7691e-08 ohm m^2
NUMERICAL JUNCTION WITH MOBILE ELECTRONS
temperature                       300 K
Debye length                      0.0315 micrometre
thickness                         9.595 micrometre
doping                            1.3960e+16 cm^-3
specific on-resistance            0.4766 milliohm cm^2
R ratio, voltage doubled          4.0007
R ratio, critical field x 0.9     1.3717
formula value 1/0.9^3             1.3717
BEST PUNCH-THROUGH LAYER, SAME ASSUMPTIONS
thickness                         7.200 micrometre
doping                            1.2409e+16 cm^-3
far-end field / critical field    0.3333
specific on-resistance            0.4024 milliohm cm^2
ratio to non-punch-through        0.84375
ON STATE
chosen current density            200 A/cm^2
voltage drop                      95.4 mV
field in the drift layer          99.4 V/cm
```
